\section*{How does the sojourn time of a sticky gas set the delay of a long sampling tube?}

\textbf{Question.} Water vapour from a hafnium oxide deposition chamber reaches a gas analyser through a long round tube of inner diameter $d$ and length $L$. The pressure is low enough for molecular flow, and the tube is at 350 K. Each molecule that hits the wall sticks there for a mean time
\begin{equation}
\tau=\tau_0\,e^{E/kT}
\label{frenkel}
\end{equation}
before it leaves again. I want the effective diffusion coefficient and the delay after the vapour is switched on. How does $\tau$ enter, and does the molecular speed still matter when $\tau$ is long? I would like to see it once from a balance over the tube and once by following single molecules, with the assumptions of each.

\section*{Answer}

Let $m$ be the molecular mass, $k$ the Boltzmann constant, $E$ the desorption energy per molecule and $\bar v=\sqrt{8kT/\pi m}$ the mean speed. The results are
\begin{equation}
D=\frac{d\bar v/3}{1+\bar v\tau/d},\qquad
t_{\rm lag}=\frac{L^2}{6D}=\frac{L^2}{2d\bar v}+\frac{L^2\tau}{2d^2}.
\label{result}
\end{equation}
The second term of the delay is $\bar v\tau/d$ times the first. For $\bar v\tau\gg d$ the delay therefore tends to $L^2\tau/(2d^2)$, and the speed drops out.

\subsection*{Conventions}

The axial coordinate $x$ runs from the inlet, $x=0$, to the outlet, $x=L$. Gas and wall are empty at first. From $t=0$ the gas in front of the inlet is held at number density $n_0$. The outlet is pumped so that no molecule returns.

Let $Q(t)$ be the number of molecules delivered up to time $t$. At late times it approaches a straight line $J(t-t_{\rm lag})$, where $J$ is the steady flow. The intercept $t_{\rm lag}$ of this line on the time axis is the delay.

Molecules hit the wall and not each other. Every molecule that hits the wall sticks, and it later leaves from the place where it landed. Its new direction follows the cosine law, and its new speed is that of molecules effusing from a gas at the wall temperature $T$. The tube is long, $L\gg d$, and both derivations keep the leading order in $d/L$.

\subsection*{Derivation 1: balance over the tube}

\textbf{Flow through a cross-section.} Describe the wall at $x$ by the density $n(x,t)$ of the gas that would effuse at the same rate. The wall then emits $n\bar v/4$ molecules per area and time. By Liouville's theorem the phase-space density stays constant along a free path. Molecules that arrive at a point from a wall element with density $n_w$ therefore contribute $n_w/4\pi$ per solid angle to the local density, with mean speed $\bar v$.

Take a point in the cross-section at $x$ and a direction at angle $\theta$ to the axis. Trace the path back to the wall, and let $b$ be the length of its projection on the cross-section. The molecule started at axial position $x-b\cot\theta$, where the wall density is
\begin{equation}
n(x-b\cot\theta)\simeq n(x)-b\cot\theta\,\frac{\partial n}{\partial x}.
\end{equation}
The flow follows by multiplying by the axial speed and integrating over directions and over the cross-section. The term with $n(x)$ cancels between forward and backward directions. What remains is
\begin{equation}
\dot N=-\frac{\bar v}{4\pi}\,\frac{\partial n}{\partial x}
\int_0^\pi\cos^2\theta\,d\theta\;B,\qquad
B=\int dA\int_0^{2\pi}b\,d\varphi ,
\label{flow}
\end{equation}
where $\varphi$ is the direction of the projected path.

To find $B$, fix $\varphi$ and cut the disc into chords parallel to that direction. A chord at distance $p$ from the centre has length $c=\sqrt{d^2-4p^2}$. Along it, $b$ runs from 0 to $c$ and contributes $c^2/2$. Hence
\begin{equation}
B=2\pi\int_{-d/2}^{d/2}\frac{d^2-4p^2}{2}\,dp=\frac{2\pi d^3}{3}.
\end{equation}
The integral over $\theta$ is $\pi/2$. With the cross-sectional area $A=\pi d^2/4$ the flow becomes
\begin{equation}
\dot N=-A\,D_K\frac{\partial n}{\partial x},\qquad D_K=\frac{d\bar v}{3}.
\label{knudsen}
\end{equation}

\textbf{Storage on the wall.} Let $\sigma$ be the number of adsorbed molecules per wall area. With first-order desorption the wall emits $\sigma/\tau$. This equals $n\bar v/4$ by the definition of $n$, so
\begin{equation}
\sigma=\frac{n\bar v\tau}{4}.
\label{sigma}
\end{equation}
The mean gas density in the cross-section is $n$, because the gradient term is odd under reversal of the axial direction and cancels. A unit length of tube thus holds
\begin{equation}
A n+\pi d\,\sigma=A n\left(1+\frac{\bar v\tau}{d}\right)
\label{content}
\end{equation}
molecules. This content changes by the difference between inflow and outflow:
\begin{equation}
\left(1+\frac{\bar v\tau}{d}\right)\frac{\partial n}{\partial t}
=D_K\frac{\partial^2n}{\partial x^2}.
\end{equation}
Division by the bracket gives a diffusion equation with the coefficient $D$ of \eqref{result}. The factor $1/(1+\bar v\tau/d)$ is the share of the content that is in the gas. Adsorbed molecules add to the storage and carry no flow.

\textbf{Delay.} To leading order in $d/L$ the boundary values are $n=n_0$ at $x=0$ and $n=0$ at $x=L$. The steady profile is $n_s=n_0(1-x/L)$, and the steady flow is $J=AD_Kn_0/L$. The wall emission, and with it $n$, starts from zero inside the tube.

The deviation from $n_s$ is a sum of sine modes that decay at the rates $j^2\pi^2D/L^2$, with $j=1,2,\dots$. The accumulated deficit
\begin{equation}
u(x)=\int_0^\infty\left[n_s(x)-n(x,t)\right]dt
\end{equation}
therefore exists. Integrate the diffusion equation over all times. The left side gives $n_s-0$. On the right side $n_s''=0$, so the integral of $\partial^2n/\partial x^2$ is $-u''$:
\begin{equation}
D\,u''=-n_0\left(1-\frac{x}{L}\right),\qquad u(0)=u(L)=0.
\end{equation}
The solution and its slope at the outlet are
\begin{equation}
u=\frac{n_0\,x(L-x)(2L-x)}{6DL},\qquad u'(L)=-\frac{n_0L}{6D}.
\end{equation}
The delivered number is the time integral of the outflow $-AD_K\,\partial n/\partial x$ at $x=L$. Writing $n=n_s-(n_s-n)$ gives, at late times,
\begin{equation}
Q(t)\to Jt+AD_K\,u'(L)=J\left(t-\frac{L^2}{6D}\right).
\end{equation}
The intercept is $t_{\rm lag}=L^2/(6D)$. Inserting $D$ splits it into the two terms of \eqref{result}.

\subsection*{Derivation 2: one molecule at a time}

\textbf{One flight.} A molecule leaves the wall at angle $\theta$ to the axis. In the cross-section its projected path makes an angle $\psi$ with the inward normal, where $-\pi/2<\psi<\pi/2$. The component of its direction along the normal is $\sin\theta\cos\psi$, so the cosine law gives the probability
\begin{equation}
dP=\frac{1}{\pi}\sin^2\theta\,\cos\psi\,d\theta\,d\psi .
\label{cosine}
\end{equation}
The projected path is a chord of length $d\cos\psi$. The flight length $\ell$ and the axial displacement $z$ are therefore
\begin{equation}
\ell=\frac{d\cos\psi}{\sin\theta},\qquad z=d\cos\psi\cot\theta .
\end{equation}
Averaging with \eqref{cosine} gives
\begin{equation}
\langle\ell\rangle=d,\qquad \langle z\rangle=0,\qquad
\langle z^2\rangle=\frac{1}{\pi}\,\frac{\pi}{2}\,\frac{4}{3}\,d^2=\frac{2d^2}{3}.
\label{moments}
\end{equation}
The speeds of effusing molecules are distributed as $v^3e^{-mv^2/2kT}$, for which $\langle1/v\rangle=1/\bar v$. Speed and direction are independent, so the mean flight time is $d/\bar v$. One sojourn and the flight after it take the mean time
\begin{equation}
\vartheta=\tau+\frac{d}{\bar v}.
\end{equation}

\textbf{Diffusion coefficient.} The flights are independent and have zero mean displacement. After $K$ of them the mean square displacement is $K\langle z^2\rangle$, and by the law of large numbers the elapsed time approaches $K\vartheta$ for large $K$. With the convention that the mean square displacement equals $2Dt$,
\begin{equation}
D=\frac{\langle z^2\rangle}{2\vartheta}=\frac{d^2}{3(\tau+d/\bar v)}
=\frac{d\bar v/3}{1+\bar v\tau/d}.
\end{equation}

\textbf{Transit time of the molecules that get through.} Let $p(x)$ be the probability that a molecule that has just landed at $x$ leaves through the outlet and not through the inlet. One flight later it is at $x+z$, so $p(x)=\langle p(x+z)\rangle$. Since $\langle z\rangle=0$, an expansion to second order gives $p''=0$. With $p(0)=0$ and $p(L)=1$ the solution is $p=x/L$.

Let $M(x)$ be the mean time until exit, with zero counted for molecules that leave through the inlet. The next sojourn and the next flight, of duration $t_f$, add their times for the molecules that later succeed:
\begin{equation}
M(x)=\langle M(x+z)\rangle+\tau p(x)+\langle t_f\,p(x+z)\rangle .
\end{equation}
In the last term $p$ is linear, and $\langle t_fz\rangle=0$ because flights up and down the tube are equally likely. The two source terms add up to $\vartheta p(x)$. The same expansion then yields
\begin{equation}
\frac{\langle z^2\rangle}{2}M''=-\vartheta\,\frac{x}{L},\qquad M(0)=M(L)=0,
\end{equation}
with the solution
\begin{equation}
M(x)=\frac{\vartheta\,x(L^2-x^2)}{2d^2L}.
\end{equation}
The mean time for the successful molecules alone is $M/p=\vartheta(L^2-x^2)/(2d^2)$. A molecule that enters through the inlet first lands at a distance of order $d$. To leading order in $d/L$ its mean transit time is
\begin{equation}
\bar t=\frac{L^2}{2d^2}\left(\tau+\frac{d}{\bar v}\right).
\label{transit}
\end{equation}
The prefactor $L^2/(2d^2)$ is the mean number of sojourns on the way through.

\textbf{From transit time to delay.} With $n_0$ held constant, molecules enter at a constant rate $R$ from $t=0$. Each gets through with the same probability $w$, independently of the others. Let $G(s)$ be the probability that the transit of a successful molecule takes no longer than $s$. The mean number delivered is
\begin{equation}
Q(t)=Rw\int_0^tG(s)\,ds=Rw\left[t-\int_0^t(1-G)\,ds\right]\to Rw\,(t-\bar t),
\end{equation}
because the integral of $1-G$ over all times is the mean transit time. Hence $t_{\rm lag}=\bar t$, and \eqref{transit} is the delay in \eqref{result}.

\subsection*{What each route assumes}

Both routes share the premises listed under the conventions: a long round tube at one temperature, molecular flow, unit sticking, cosine re-emission at the wall temperature and no motion along the wall. Both also take $\tau$ as independent of coverage. They differ in the following points.

\begin{itemize}
\item \textbf{Derivation 1} assumes first-order desorption, which gives \eqref{sigma} at every moment. It also assumes that $n$ changes little during a flight and that its gradient changes little over the axial reach of a flight. It needs no statistics of successive flights.
\item \textbf{Derivation 2} assumes that molecules move independently, and that sojourns and flights are independent of each other and of the past. The sojourn times enter through their mean, so their distribution need not be exponential. It needs no diffusion equation and no rate law for desorption.
\end{itemize}

Derivation 2 also shows what replaces unit sticking. If a molecule sticks with probability $s$ and is otherwise re-emitted at once by the same cosine law, the mean time on the wall per hit is $s\tau$. This product then takes the place of $\tau$ in \eqref{result}.

\subsection*{Numbers for the water line}

Take a model line with $d=$ 4 mm and $L=$ 1 m, fed at 0.01 Pa. The wall parameters are assumed: $\tau_0=$ 10⁻¹³ s and $E=$ 0.65 eV. With a molecular mass of 18.015 amu the formulas give the following values at two wall temperatures.

\begin{center}
\begin{tabular}{lcc}
Quantity & 350 K & 400 K\\
\hline
$\bar v$ (m/s) & 641 & 686\\
$\tau$ (s) & 2.29 × 10⁻⁴ & 1.55 × 10⁻⁵\\
$\bar v\tau/d$ & 36.7 & 2.65\\
$D$ (m$^2$/s) & 0.0227 & 0.250\\
$L^2/(2d\bar v)$ (s) & 0.195 & 0.182\\
$L^2\tau/(2d^2)$ (s) & 7.15 & 0.484\\
$t_{\rm lag}$ (s) & 7.35 & 0.666\\
\end{tabular}
\end{center}

A molecule that gets through makes 3.12 × 10⁴ sojourns on average. At 350 K the adsorption term alone falls short of the full delay by 2.65 percent. In this model the hotter wall shortens the delay by a factor of 11.0.

Two premises can be checked at the inlet, where the density is highest. For an assumed collision diameter of 0.5 nm the mean free path in the gas is 0.435 m, which is 109 tube diameters. For an assumed density of 5 × 10¹⁴ adsorption sites per cm$^2$, equation \eqref{sigma} gives a coverage of 1.52 percent.

The delay can also be read backwards. Solving \eqref{result} for the sojourn time and \eqref{frenkel} for the energy gives
\begin{equation}
\tau=\frac{2d^2t_{\rm lag}}{L^2}-\frac{d}{\bar v},\qquad
E=kT\ln\frac{\tau}{\tau_0}.
\end{equation}
A made-up reading of 20 s at 350 K on the same line corresponds to $\tau=$ 6.34 × 10⁻⁴ s. With the assumed $\tau_0$ this means $E=$ 0.681 eV.